# Where to sample: locally D-optimal designs for three simple rate laws

Three experiments on a model precursor gas for film deposition are planned here: its first-order loss in a closed hot chamber, with the initial signal known or unknown, and its film growth rate as a function of pressure. For each one we derive the settings that make the determinant of the parameter covariance as small as possible.

## 1. Premises and conventions

- A run $i$ has a setting $x_i$ (a time or a pressure) and gives one reading $y_i=\eta(x_i,\theta)+\varepsilon_i$. The vector $\theta$ holds $m$ unknown parameters.
- The errors $\varepsilon_i$ are independent, with mean zero and the same standard deviation $s$ at every setting.
- The settings are free of error.
- The model is linearised about a trial value $\theta_0$. This makes the design *local*: its settings are computed from trial values.
- There are $n$ runs, and repeats at one setting are allowed. In the two-parameter cases $n$ is even.

The sensitivity vector is $f(x)=\partial\eta/\partial\theta$, taken at $\theta_0$. The matrix $J$ has the rows $f(x_i)^T$ and is assumed to have full column rank. From here on, parameters in sensitivities and in design formulas stand for their trial values.

## 2. Covariance of the estimate

Let $\eta_0$ be the vector of model values at $\theta_0$. The linearised model is

$$y=\eta_0+J(\theta-\theta_0)+\varepsilon .$$

Least squares minimises $|y-\eta_0-J(\hat\theta-\theta_0)|^2$. Setting the gradient with respect to $\hat\theta$ to zero gives

$$J^TJ(\hat\theta-\theta_0)=J^T(y-\eta_0).$$

Inserting the model for $y$ yields $\hat\theta-\theta=(J^TJ)^{-1}J^T\varepsilon$. Since the covariance of $\varepsilon$ is $s^2$ times the unit matrix,

$$\mathrm{Cov}=(J^TJ)^{-1}J^T\,s^2\,J(J^TJ)^{-1}=s^2(J^TJ)^{-1}.$$

A D-optimal design maximises $\det J^TJ$, and so minimises $\det\mathrm{Cov}$. For two parameters, the ellipse $\delta^T\mathrm{Cov}^{-1}\delta=1$ has the area $\pi\sqrt{\det\mathrm{Cov}}$, so the design minimises this area.

## 3. A test that covers all designs

Let a fraction $w_i$ of the runs go to setting $x_i$, with $\sum_i w_i=1$. Then $J^TJ=nM$ with

$$M=\sum_i w_i\,f(x_i)f(x_i)^T .$$

**Lemma.** Let a design have a nonsingular matrix $M_*$, and let $f(x)^TM_*^{-1}f(x)\le m$ at every allowed $x$. Then no design has a larger determinant than $\det M_*$.

*Proof.* For any other design with matrix $M$, put $B=M_*^{-1/2}MM_*^{-1/2}$. This matrix is symmetric and has no negative eigenvalue. Its trace is

$$\mathrm{tr}\,B=\sum_i w_i\,f(x_i)^TM_*^{-1}f(x_i)\le m .$$

The geometric mean of the eigenvalues does not exceed their arithmetic mean, so

$$\frac{\det M}{\det M_*}=\det B\le\left(\frac{\mathrm{tr}\,B}{m}\right)^m\le1 .\qquad\blacksquare$$

Equality requires $\mathrm{tr}\,B=m$. A competing optimum can therefore use only settings at which $f^TM_*^{-1}f=m$.

**Two parameters, two settings.** Let $F$ have the rows $f(x_1)^T$ and $f(x_2)^T$, and let the weights be $w$ and $1-w$. Then

$$\det M=w(1-w)(\det F)^2 ,$$

which is largest at $w=1/2$. Half the runs go to each setting, and $M_*=\tfrac12F^TF$.

If $\det F\neq0$, every sensitivity vector can be written as $f(x)=L_1(x)f(x_1)+L_2(x)f(x_2)$, or $f=F^TL$. Hence

$$f^TM_*^{-1}f=L^TF\left(\tfrac12F^TF\right)^{-1}F^TL=2(L_1^2+L_2^2).$$

With $m=2$, the condition of the lemma becomes

$$L_1(x)^2+L_2(x)^2\le1\quad\text{at every allowed }x.$$

The work for each two-parameter law is now to find the pair that maximises $|\det F|$, and then to check this inequality.

## 4. First-order loss, amplitude known

The chamber has constant volume and temperature, and the precursor amount $N$ obeys $dN/dt=-kN$. Hence $N=N_0e^{-kt}$. A signal proportional to $N$, divided by its known initial value, is

$$y=e^{-kt}.$$

In this section $s$ is the standard deviation of the divided signal. Each reading comes from a fresh fill, so that readings can be repeated at one time. The allowed times are $t\ge0$.

The one sensitivity is $f=\partial y/\partial k=-te^{-kt}$, and

$$J^TJ=\sum_i t_i^2e^{-2kt_i}.$$

Each term can be maximised separately. The derivative of $te^{-kt}$ is $(1-kt)e^{-kt}$, which is positive before $t=1/k$ and negative after it. Every reading therefore belongs at

$$t_*=\frac1k .$$

For $n$ readings at a common time $t>0$, the covariance formula gives

$$\frac{\mathrm{sd}(k)}{k}=\frac{s}{\sqrt n}\,\frac{e^{kt}}{kt},$$

and at $t=t_*$

$$\boxed{\frac{\mathrm{sd}(k)}{k}=\frac{e\,s}{\sqrt n}}$$

**Effect of the trial value.** Suppose the time is set from a trial value $k_0$, while the rate constant is $k=ck_0$. Then $kt=c$, and the relative standard deviation is larger than the optimum by the factor

$$\frac{e^{c-1}}{c}.$$

This comparison keeps the linearised covariance, evaluated at $k$.

## 5. First-order loss, amplitude unknown

Now the undivided signal is fitted, with the same amplitude $A>0$ for all fills:

$$y=Ae^{-kt},\qquad f(t)=\begin{pmatrix}e^{-kt}\\-Ate^{-kt}\end{pmatrix},\qquad \theta=\begin{pmatrix}A\\k\end{pmatrix}.$$

Here $s$ is the standard deviation of the undivided signal.

**Best pair.** For $t_2>t_1\ge0$,

$$|\det F|=A(t_2-t_1)e^{-k(t_1+t_2)} .$$

Both factors that contain $t_1$ decrease as $t_1$ grows, so $t_1=0$. What remains is $At_2e^{-kt_2}$, which, as for known amplitude, is largest at $t_2=1/k$.

**Check against all designs.** Write $\tau=kt$. The vectors at the two chosen times are

$$f(0)=\begin{pmatrix}1\\0\end{pmatrix},\qquad f(1/k)=e^{-1}\begin{pmatrix}1\\-A/k\end{pmatrix}.$$

Matching the second component of $f(t)$ gives $L_2=\tau e^{1-\tau}$, and the first then gives $L_1=(1-\tau)e^{-\tau}$. Therefore

$$1-L_1^2-L_2^2=e^{-2\tau}g(\tau),\qquad g(\tau)=e^{2\tau}-(1-\tau)^2-e^2\tau^2 .$$

We need $g\ge0$ for $\tau\ge0$. Direct substitution gives $g(0)=0$ and $g(1)=0$. The derivative is

$$g'(\tau)=2e^{2\tau}+2(1-\tau)-2e^2\tau ,$$

so $g'(1)=0$ as well, and $\tau=1$ is a double zero.

Fix some $\tau>0$ other than 1. Choose the constant $C$ so that $h(z)=g(z)-Cz(z-1)^2$ vanishes at $z=\tau$. Then $h$ has zeros at 0 and $\tau$ and a double zero at 1, which makes four zeros counted with multiplicity. Applying Rolle's theorem three times gives a point $\xi$ with $h'''(\xi)=0$, lying between the smallest and the largest of these zeros. Since the third derivative of $z(z-1)^2$ is 6, $C=g'''(\xi)/6$ and

$$g(\tau)=\frac{g'''(\xi)}6\,\tau(\tau-1)^2,\qquad g'''(\xi)=8e^{2\xi}>0 .$$

Hence $g\ge0$, with equality at $\tau=0$ and $\tau=1$ and nowhere else on $\tau\ge0$. By the lemma, the unique D-optimal design is

$$\boxed{\text{half the readings at }t=0,\ \text{half at }t=1/k}$$

**Precision.** With $n/2$ readings at each time, $J^TJ=\tfrac n2F^TF$. Inverting $F$ gives

$$F^{-1}=\begin{pmatrix}1&0\\k/A&-ek/A\end{pmatrix},$$

$$\mathrm{Cov}=s^2\,\frac{2}{n}\,F^{-1}F^{-T}=s^2\,\frac{2}{n}\begin{pmatrix}1&k/A\\k/A&(1+e^2)k^2/A^2\end{pmatrix}.$$

The lower right element yields

$$\frac{\mathrm{sd}(k)}{k}=\frac sA\sqrt{\frac{2(1+e^2)}{n}} .$$

## 6. Growth rate with saturation

Let the growth rate be proportional to a Langmuir coverage of the precursor at pressure $p$:

$$r=\frac{k_sKp}{1+Kp},\qquad 0<p\le p_{\max}.$$

Here $k_s>0$ is the growth rate at full coverage, $K>0$ is the adsorption constant, and $s$ is the standard deviation of a measured rate. With $u=Kp/(1+Kp)$, the sensitivities to $k_s$ and $K$ are

$$\frac{\partial r}{\partial k_s}=u,\qquad \frac{\partial r}{\partial K}=\frac{k_sp}{(1+Kp)^2}=\frac{k_s}{K}\,u(1-u),$$

because $1-u=1/(1+Kp)$. The coverage $u$ increases with $p$, and its largest value is $U=Kp_{\max}/(1+Kp_{\max})$.

**Best pair.** For $u_1>u_2$,

$$|\det F|=\frac{k_s}{K}\,u_1u_2\,\big[(1-u_2)-(1-u_1)\big]=\frac{k_s}{K}\,u_1u_2(u_1-u_2).$$

The derivative of $u_1u_2(u_1-u_2)$ with respect to $u_1$ is $u_2(2u_1-u_2)>0$, so $u_1=U$. The remaining factor $u_2(U-u_2)$ is largest at $u_2=U/2$. One run setting is thus $p_{\max}$, and the other has half the coverage reached there.

Solving $u=Kp/(1+Kp)$ for the pressure gives $Kp=u/(1-u)$. At $u=U/2$,

$$Kp_2=\frac{U}{2-U}=\frac{Kp_{\max}}{2(1+Kp_{\max})-Kp_{\max}}=\frac{Kp_{\max}}{2+Kp_{\max}} .$$

**Check against all designs.** Let $v=u/U$, so that $0<v\le1$. Both sensitivities are linear combinations of $v$ and $v^2$. The coefficients $L_1$ and $L_2$ are therefore the combinations of $v$ and $v^2$ that equal 1 at their own setting and 0 at the other. For the settings $v=1$ and $v=1/2$ they are

$$L_1=v(2v-1),\qquad L_2=4v(1-v).$$

Since $1-4v(1-v)=(2v-1)^2$,

$$1-L_2^2=(1-L_2)(1+L_2)=(2v-1)^2(1+4v-4v^2),$$

and subtracting $L_1^2=v^2(2v-1)^2$ leaves

$$1-L_1^2-L_2^2=(2v-1)^2(1+4v-5v^2)=(2v-1)^2(1-v)(1+5v)\ge0 .$$

Equality holds at $v=1/2$ and $v=1$ and nowhere else in the allowed range. The unique D-optimal design is

$$\boxed{\text{half the runs at }p_{\max},\ \text{half at }p_2=\frac{p_{\max}}{2+Kp_{\max}}}$$

The lower pressure depends on the trial value of $K$ but not on that of $k_s$. It tends to $p_{\max}/2$ as $Kp_{\max}\to0$ and to $1/K$ as $p_{\max}\to\infty$ at fixed $K$.

**Precision.** At these settings $F$ has the rows

$$\left(U,\ \frac{k_s}{K}U(1-U)\right),\qquad \left(\frac U2,\ \frac{k_s}{K}\,\frac{U(2-U)}4\right),$$

and its inverse is

$$F^{-1}=\frac1{U^2}\begin{pmatrix}1&0\\0&K/k_s\end{pmatrix}\begin{pmatrix}2-U&-4(1-U)\\-2&4\end{pmatrix}.$$

The diagonal elements of $\mathrm{Cov}=s^2\,\frac{2}{n}\,F^{-1}F^{-T}$ give

$$\frac{\mathrm{sd}(k_s)}{k_s}=\frac{s}{k_sU^2}\sqrt{\frac{2\big[(2-U)^2+4^2(1-U)^2\big]}{n}},\qquad \frac{\mathrm{sd}(K)}{K}=\frac{s}{k_sU^2}\sqrt{\frac{2\,(2^2+4^2)}{n}} .$$

## 7. Numerical illustration: precursor loss in a closed chamber

Take 16 fills of the chamber, with one reading from each. The model precursor has an assumed trial rate constant of 0.002 s⁻¹, and the reading error is an assumed fraction 0.01 of the initial signal. This fraction is $s$ for known amplitude and $s/A$ for unknown amplitude.

The optimal time is $1/k=$ 500 s. If the amplitude is known, all 16 readings are taken then. If it is unknown, 8.00 readings are taken at $t=0$ and 8.00 at 500 s.

For comparison, consider evenly spaced readings at $t_j=j/(5k)$ with $j=0,1,\dots,n-1$, so that the last one falls at 1500 s. Define

$$S_q=\sum_{j=0}^{n-1}\tau_j^q\,e^{-2\tau_j},\qquad \tau_j=\frac j5 .$$

With $A$ known, $J^TJ=S_2/k^2$, so $\mathrm{sd}(k)/k=s/\sqrt{S_2}$. With $A$ unknown, inversion of the two-by-two matrix $J^TJ$ gives

$$\frac{\mathrm{sd}(k)}k=\frac sA\sqrt{\frac{S_0}{S_0S_2-S_1^2}} .$$

| Design | $\mathrm{sd}(k)/k$, $A$ known | $\mathrm{sd}(k)/k$, $A$ unknown |
|---|---|---|
| D-optimal for that case | 0.680 % | 1.02 % |
| Evenly spaced | 0.919 % | 1.20 % |

In both columns the D-optimal design gives the smaller standard deviation of $k$. For unknown amplitude, the determinant of $J^TJ$ is $(A^2/k^2)(n/2)^2e^{-2}$ for the optimal design and $(A^2/k^2)(S_0S_2-S_1^2)$ for the even one. The ellipse of Section 2 is therefore 2.03 times larger in area for evenly spaced readings.

Finally, let the amplitude be known and the trial value be wrong by a factor of two, with all readings still at 500 s. If the rate constant is twice the trial value, the relative standard deviation is 1.36 times the optimum for that rate constant. If it is half the trial value, the factor is 1.21. In this model a trial value that is too low by a factor of two costs more precision than one that is too high by the same factor.